# Stress left in a film relaxed by one misfit dislocation array: test program

```python
"""
Result under test: a film with equal biaxial strain e0 and stress s0 is relaxed
by ONE array of parallel misfit dislocations (lines along y) until the mean
strain across the lines (x) is zero. Then
    s_yy/s0 = 1/(1+nu)   and   s_xx/s0 = nu/(1+nu),
so the film is not stress-free. nu: in-plane Poisson ratio, E: in-plane Young
modulus, R: relaxed share of the strain across the lines, z: film normal.
Stress in GPa, length in nm; tension is positive. Elasticity is linear, and
strains and tilts are taken to first order, also in the dislocation spacings.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def stiffness_matrix(c11, c12, c44, axes):
    """6x6 stiffness of a cubic crystal in the frame whose unit vectors are rows of axes."""
    d = np.eye(3)
    c = (c12 * np.einsum('ij,kl->ijkl', d, d)
         + c44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d)))
    for i in range(3):
        c[i, i, i, i] += c11 - c12 - 2 * c44
    c = np.einsum('ai,bj,ck,dl,ijkl->abcd', axes, axes, axes, axes, c)
    return np.array([[c[i, j, k, l] for k, l in VOIGT] for i, j in VOIGT])


def film_stiffness(c6):
    """Map (e_xx, e_yy, 2e_xy) to in-plane stress with all tractions on z set to zero."""
    a, b = [0, 1, 5], [2, 3, 4]
    return c6[np.ix_(a, a)] - c6[np.ix_(a, b)] @ np.linalg.solve(
        c6[np.ix_(b, b)], c6[np.ix_(b, a)])


def uniaxial_constants(c6):
    """Young modulus and in-plane Poisson ratio from a pull along x."""
    strain = np.linalg.solve(c6, np.array([1.0, 0, 0, 0, 0, 0]))
    return 1 / strain[0], -strain[1] / strain[0]


def energy_density(film, strain):
    return 0.5 * strain @ film @ strain


def check_one_array(c6):
    """Compare three-dimensional elasticity with the derived laws."""
    young, nu = uniaxial_constants(c6)
    film = film_stiffness(c6)
    e0 = -0.01
    start = np.array([e0, e0, 0.0])
    s0 = (film @ start)[0]
    assert np.isclose(s0, young * e0 / (1 - nu), rtol=1e-9)
    for share in (0.3, 1.0, 1.2):
        s = film @ np.array([(1 - share) * e0, e0, 0.0])
        assert np.allclose(s / s0, [1 - share / (1 + nu),
                                    1 - share * nu / (1 + nu), 0], atol=1e-9)
    full = np.array([0.0, e0, 0.0])
    assert np.allclose((film @ full) / s0, [nu / (1 + nu), 1 / (1 + nu), 0], atol=1e-9)
    w0 = energy_density(film, start)
    assert np.isclose(energy_density(film, full) / w0, 1 / (2 * (1 + nu)), rtol=1e-9)
    best = minimize_scalar(
        lambda r: energy_density(film, np.array([(1 - r) * e0, e0, 0.0])) / w0,
        bracket=(0.5, 1.5))
    # a minimum is located only to about the square root of machine precision
    assert abs(best.x - (1 + nu)) < 1e-6
    assert np.isclose(best.fun, (1 - nu) / 2, rtol=1e-9)
    s_best = film @ np.array([(1 - best.x) * e0, e0, 0.0])
    assert np.allclose(s_best / s0, [0, 1 - nu, 0], atol=1e-6)


# --- isotropic films -----------------------------------------------------------
for nu_test in (0.05, 0.2, 0.33, 0.45):
    lam_test = 2 * nu_test / (1 - 2 * nu_test)
    check_one_array(stiffness_matrix(lam_test + 2, lam_test, 1.0, np.eye(3)))

# --- field of one edge dislocation, derived from its displacements --------------
x, z = sp.symbols('x z', real=True)
nu_s, mu_s, b_s = sp.symbols('nu mu b', positive=True)
r2 = x**2 + z**2
ux = b_s / (2 * sp.pi) * (sp.atan2(z, x) + x * z / (2 * (1 - nu_s) * r2))
uz = -b_s / (2 * sp.pi) * ((1 - 2 * nu_s) / (4 * (1 - nu_s)) * sp.log(r2)
                           + (x**2 - z**2) / (4 * (1 - nu_s) * r2))
lam_s = 2 * mu_s * nu_s / (1 - 2 * nu_s)
trace = sp.diff(ux, x) + sp.diff(uz, z)
sxx = sp.simplify(lam_s * trace + 2 * mu_s * sp.diff(ux, x))
szz = sp.simplify(lam_s * trace + 2 * mu_s * sp.diff(uz, z))
syy = sp.simplify(lam_s * trace)
sxz = sp.simplify(mu_s * (sp.diff(ux, z) + sp.diff(uz, x)))
assert sp.simplify(sp.diff(sxx, x) + sp.diff(sxz, z)) == 0
assert sp.simplify(sp.diff(sxz, x) + sp.diff(szz, z)) == 0
sxy_screw = sp.simplify(mu_s * sp.diff(b_s / (2 * sp.pi) * sp.atan2(z, x), x))
args = (x, z, nu_s, mu_s, b_s)
f_xx, f_yy, f_zz, f_xz, f_screw = [
    sp.lambdify(args, s, 'numpy') for s in (sxx, syy, szz, sxz, sxy_screw)]


def line_integral(field, height, nu, depth=1.0):
    """Integral over x of a dislocation at z=0 plus its opposite image at z=2*depth."""
    def total(t):
        return (field(t, height, nu, 1.0, 1.0)
                - field(t, height - 2 * depth, nu, 1.0, 1.0))
    return (quad(total, -np.inf, 0, epsabs=1e-10)[0]
            + quad(total, 0, np.inf, epsabs=1e-10)[0])


for nu_test in (0.15, 0.35):
    young_test = 2 * (1 + nu_test)
    expected = -young_test / (1 - nu_test**2)
    for height in (0.3, 0.8):
        assert abs(line_integral(f_xx, height, nu_test) - expected) < 1e-6
        assert abs(line_integral(f_yy, height, nu_test) - nu_test * expected) < 1e-6
        assert abs(line_integral(f_screw, height, nu_test) + 1.0) < 1e-6
    assert abs(line_integral(f_xx, -0.6, nu_test)) < 1e-6
    assert abs(line_integral(f_yy, -0.6, nu_test)) < 1e-6
    # the load left on the free surface has no mean, so removing it changes no mean
    assert abs(line_integral(f_zz, 1.0, nu_test)) < 1e-6
    t = np.linspace(-3, 3, 13)
    assert np.allclose(f_xz(t, 1.0, nu_test, 1, 1) - f_xz(t, -1.0, nu_test, 1, 1), 0)

# --- worked example: rough values in the regime of Si(0.8)Ge(0.2) on Si(111) -----
c11, c12, c44 = 158.0, 61.0, 77.0      # GPa
misfit = 0.008
a_sub = 0.543                          # nm
h_film = 200.0                         # nm
h_sub = 0.5e6                          # nm
delta_alpha, cooling = 0.7e-6, 600.0   # 1/K, K

normal = np.array([1, 1, 1]) / np.sqrt(3)
line = np.array([1, -1, 0]) / np.sqrt(2)
across = np.cross(line, normal)
axes111 = np.array([across, line, normal])
c111 = stiffness_matrix(c11, c12, c44, axes111)
check_one_array(c111)
film111 = film_stiffness(c111)
young, nu = uniaxial_constants(c111)
for angle in (0.2, 0.7, 1.3):
    co, si = np.cos(angle), np.sin(angle)
    turn = np.array([[co, si, 0], [-si, co, 0], [0, 0, 1]])
    turned = film_stiffness(stiffness_matrix(c11, c12, c44, turn @ axes111))
    assert np.allclose(turned, film111, atol=1e-9)

axes001 = np.array([[1, 1, 0], [-1, 1, 0], [0, 0, np.sqrt(2)]]) / np.sqrt(2)
c001 = stiffness_matrix(c11, c12, c44, axes001)
check_one_array(c001)
film001 = film_stiffness(c001)
nu001 = uniaxial_constants(c001)[1]

burgers_1 = axes111 @ (a_sub / 2 * np.array([1, 0, 1]))
burgers_2 = axes111 @ (a_sub / 2 * np.array([0, 1, 1]))
assert np.allclose(burgers_1 * [1, -1, 1], burgers_2)
b_across, b_screw, b_normal = np.abs(burgers_1)
spacing = b_across / misfit

e0 = -misfit
start = np.array([e0, e0, 0.0])
relaxed = np.array([e0 + b_across / spacing, e0, 0.0])
s_start, s_relaxed = film111 @ start, film111 @ relaxed
s_over = film111 @ np.array([-nu * e0, e0, 0.0])
w_start = energy_density(film111, start) * h_film
w_relaxed = energy_density(film111, relaxed) * h_film
w_over = energy_density(film111, np.array([-nu * e0, e0, 0.0])) * h_film
s001_start = film001 @ start
s001 = film001 @ relaxed

# three arrays at 60 degrees, each relaxing two thirds of the misfit
strain3 = e0 * np.eye(2)
for angle in np.radians([0, 60, 120]):
    n = np.array([np.cos(angle), np.sin(angle)])
    strain3 -= 2 / 3 * e0 * np.outer(n, n)
s_three = film111 @ np.array([strain3[0, 0], strain3[1, 1], 2 * strain3[0, 1]])
assert np.max(np.abs(s_three)) < 1e-12
# two perpendicular arrays, each relaxing the whole misfit across its lines
strain2 = e0 * np.eye(2)
for n in np.eye(2):
    strain2 -= e0 * np.outer(n, n)
assert np.allclose(strain2, 0)

# --- neglected effects ------------------------------------------------------------
s_thermal = (film111 @ np.array([1.0, 1.0, 0.0]))[0] * delta_alpha * cooling
s_thermal001 = (film001 @ np.array([1.0, 1.0, 0.0]))[0] * delta_alpha * cooling
mu = young / (2 * (1 + nu))
s_shear = mu * b_screw / spacing

# variation along x at one spacing above the array; the surface is far away
index = np.arange(-20000, 20001)
points = (np.arange(40) + 0.5) / 40 * 2 * spacing - spacing
dx = points[:, None] - index[None, :] * spacing
edge = (f_xx(dx, spacing, nu, mu, b_across)
        + f_zz(spacing, -dx, nu, mu, b_normal)).sum(axis=1)
edge_ripple = np.max(np.abs(edge - edge.mean()))
signs = np.where(index % 2 == 0, 1.0, -1.0)
screw = (signs * f_screw(dx, spacing, nu, mu, b_screw)).sum(axis=1)
screw_ripple = np.max(np.abs(screw))

# bending and stretching of the substrate: force and moment balance, equal moduli
ratio = h_film / (h_film + h_sub)
fit = np.linalg.solve(np.array([[1, 1 / 2], [1 / 2, 1 / 3]]),
                      np.array([ratio, (1 - (1 - ratio)**2) / 2]))
bending = fit[0] + fit[1] * (1 - ratio / 2)
assert np.isclose(bending, 4 * h_film / h_sub, rtol=0.01)

print(f"Elastic constants C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Compressive misfit: {100*misfit:.1f} %; film thickness: {h_film:.0f} nm")
print(f"Substrate lattice constant: {a_sub:.3f} nm")
print(f"(111) in-plane Young modulus: {young:.1f} GPa")
print(f"(111) in-plane Poisson ratio: {nu:.4f}")
print(f"Burgers component across lines, in plane: {b_across:.4f} nm")
print(f"Burgers component along lines (screw): {b_screw:.4f} nm")
print(f"Burgers component normal to film: {b_normal:.4f} nm")
print(f"Spacing for full relaxation, one array: {spacing:.2f} nm")
print(f"Spacing in each of three arrays: {1.5*spacing:.2f} nm")
print(f"Initial biaxial stress: {s_start[0]:.3f} GPa")
print(f"R=1, stress along lines: {s_relaxed[1]:.3f} GPa")
print(f"R=1, stress across lines: {s_relaxed[0]:.3f} GPa")
print(f"R=1, along lines / initial: {s_relaxed[1]/s_start[0]:.4f}")
print(f"R=1, across lines / initial: {s_relaxed[0]/s_start[0]:.4f}")
print(f"Initial film energy: {w_start:.3f} J/m2")
print(f"R=1, film energy from mean strain only: {w_relaxed:.3f} J/m2")
print(f"R=1, mean-strain energy / initial: {w_relaxed/w_start:.4f}")
print(f"R for zero stress across lines: {1+nu:.4f}")
print(f"Over-relaxed, spacing: {spacing/(1+nu):.2f} nm")
print(f"Over-relaxed, stress along lines: {s_over[1]:.3f} GPa")
print(f"Over-relaxed, mean-strain energy / initial: {w_over/w_start:.4f}")
print(f"(001) film, <110> lines, Poisson ratio: {nu001:.4f}")
print(f"(001) initial stress: {s001_start[0]:.3f} GPa")
print(f"(001) R=1, stress along lines: {s001[1]:.3f} GPa")
print(f"(001) R=1, stress across lines: {s001[0]:.3f} GPa")
print(f"(001) along lines / initial: {s001[1]/s001_start[0]:.4f}")
print(f"(001) across lines / initial: {s001[0]/s001_start[0]:.4f}")
print(f"Expansion difference: {delta_alpha*1e6:.1f} 1e-6/K; cooling: {cooling:.0f} K")
print(f"Thermal stress added, (111): {1000*s_thermal:+.0f} MPa")
print(f"Thermal stress added, (001): {1000*s_thermal001:+.0f} MPa")
print(f"Peak s_xx variation one spacing above array (isotropic estimate): {1000*edge_ripple:.1f} MPa")
print(f"Peak s_xy there, alternating screws (isotropic estimate): {1000*screw_ripple:.1f} MPa")
print(f"Mean s_xy if all screws had one sign: {s_shear:.3f} GPa")
print(f"Substrate thickness: {h_sub/1e6:.1f} mm")
print(f"Stress share lost to substrate bending and stretching: {100*bending:.2f} %")
print("no test failed")
```

Printed output:

```
Elastic constants C11, C12, C44: 158, 61, 77 GPa
Compressive misfit: 0.8 %; film thickness: 200 nm
Substrate lattice constant: 0.543 nm
(111) in-plane Young modulus: 162.5 GPa
(111) in-plane Poisson ratio: 0.2616
Burgers component across lines, in plane: 0.1108 nm
Burgers component along lines (screw): 0.1920 nm
Burgers component normal to film: 0.3135 nm
Spacing for full relaxation, one array: 13.85 nm
Spacing in each of three arrays: 20.78 nm
Initial biaxial stress: -1.760 GPa
R=1, stress along lines: -1.395 GPa
R=1, stress across lines: -0.365 GPa
R=1, along lines / initial: 0.7927
R=1, across lines / initial: 0.2073
Initial film energy: 2.816 J/m2
R=1, film energy from mean strain only: 1.116 J/m2
R=1, mean-strain energy / initial: 0.3963
R for zero stress across lines: 1.2616
Over-relaxed, spacing: 10.98 nm
Over-relaxed, stress along lines: -1.300 GPa
Over-relaxed, mean-strain energy / initial: 0.3692
(001) film, <110> lines, Poisson ratio: 0.0549
(001) initial stress: -1.375 GPa
(001) R=1, stress along lines: -1.304 GPa
(001) R=1, stress across lines: -0.072 GPa
(001) along lines / initial: 0.9479
(001) across lines / initial: 0.0521
Expansion difference: 0.7 1e-6/K; cooling: 600 K
Thermal stress added, (111): +92 MPa
Thermal stress added, (001): +72 MPa
Peak s_xx variation one spacing above array (isotropic estimate): 20.1 MPa
Peak s_xy there, alternating screws (isotropic estimate): 38.5 MPa
Mean s_xy if all screws had one sign: 0.892 GPa
Substrate thickness: 0.5 mm
Stress share lost to substrate bending and stretching: 0.16 %
no test failed
```
